# Does Spin-Orbit Averaging Smooth Ionisation and Affinity Trends?

## Question

The ionisation energies of Ar, Kr, Xe and Rn, and the ionisation energies and electron affinities of Cl, Br, I and At, connect levels that are shifted by spin-orbit coupling. It is proposed that the trend down each group becomes smoother when this coupling is removed by averaging over $j$. Derive the corrections and decide whether the proposal holds.

Energies are in hartree unless marked eV. Let $I_j$ be the energy needed to remove an electron from a closed $np^6$ shell, leaving $np^5$ with total angular momentum $j$. The initial system is a noble-gas atom or a halide anion.

The following computed levels take the place of measured ones. Their $I_{3/2}$ values lie above the measured energies by about 0.1 to 0.3 eV, most for Ar and Cl⁻, which is comparable with the roughness of the affinity series.

| System | $I_{3/2}$ | $I_{1/2}$ |
|---|---:|---:|
| Ar | 0.5888 | 0.5962 |
| Kr | 0.5198 | 0.5468 |
| Xe | 0.4490 | 0.5012 |
| Rn | 0.3981 | 0.5466 |
| Cl⁻ | 0.1448 | 0.1494 |
| Br⁻ | 0.1318 | 0.1506 |
| I⁻ | 0.1179 | 0.1559 |
| At⁻ | 0.0945 | 0.2060 |

They come from spherical, spin-unpolarised Dirac-Kohn-Sham calculations with local exchange, Perdew-Wang correlation, a point nucleus and a Gaussian basis. Each $I_j$ is minus the $np_j$ orbital energy with half an electron removed from that orbital (Slater's transition state). Breit interaction, QED, relativistic exchange corrections, spin polarisation and nonlocal correlation are left out.

For four successive members $x_3,x_4,x_5,x_6$ of a group, labelled by the $n$ of the $np$ shell, define the bends

$$b_5=x_5-2x_4+x_3,\qquad b_6=x_6-2x_5+x_4 .$$

The roughness is the larger of $|b_5|$ and $|b_6|$; a straight line has roughness zero. Bends below were formed before rounding, so recomputing them from rounded entries can change the last digit.

## (a) Average the levels of $np^5$

**Find the spin-orbit shifts of $np^5$, and express the averaged removal energy through $I_{3/2}$ and $I_{1/2}$.**

Within the $p$ shell take $H_{\rm so}=\zeta\sum_i\mathbf l_i\cdot\mathbf s_i$, with $\zeta>0$. For one electron,

$$\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-l(l+1)-s(s+1)\right],$$

which is $+\tfrac12$ for $j=\tfrac32$ and $-1$ for $j=\tfrac12$. The full shell has spin-orbit energy $4(\zeta/2)+2(-\zeta)=0$. Removing an electron subtracts its contribution, so

$$E_{3/2}=-\frac{\zeta}{2}\quad\text{(4 states)},\qquad E_{1/2}=+\zeta\quad\text{(2 states)}.$$

The splitting is $D=I_{1/2}-I_{3/2}=3\zeta/2$. The weighted mean shift is $[4(-\zeta/2)+2\zeta]/6=0$, and the averaged energy is

$$I_{\rm av}=\frac{4I_{3/2}+2I_{1/2}}6=I_{3/2}+\frac D3 .$$

This applies to both processes. A noble gas is ionised to the lower level, $j=3/2$. The affinity of a halogen is $E(np^5,j=3/2)-E(np^6)$, which is again $I_{3/2}$. In both cases the averaged energy is larger than the observed one.

The zero mean is a trace property. Over all states of any $p^N$ configuration, $\mathrm{Tr}\,H_{\rm so}$ is proportional to the one-electron trace of $\mathbf l\cdot\mathbf s$, which vanishes. Mixing inside the configuration preserves the trace. Changes of the radial orbitals, which mix in other configurations, can move the mean from second order onward.

## (b) When does averaging reduce a bend?

**Let $a$ be a bend before averaging and $s$ the bend of the added correction. Find the condition for a smaller bend, then apply it to the table.**

Both sides of $|a+s|<|a|$ are non-negative, so they may be squared:

$$a^2+2as+s^2<a^2\quad\Longleftrightarrow\quad s(s+2a)<0 .$$

Thus $s$ and $a$ must have opposite signs, with $0<|s|<2|a|$. For a correction of the opposite sign, the bend changes sign once $|s|$ exceeds $|a|$, and becomes larger than before once $|s|$ exceeds $2|a|$.

For radon, $I_{\rm av}=0.3981+(0.5466-0.3981)/3=0.4476$, or 12.2 eV, compared with 10.8 eV before averaging. For astatine, the affinity changes from 0.0945 to $0.0945+(0.2060-0.0945)/3=0.1317$, or from 2.57 to 3.58 eV. The averaged series are

- Ar to Rn: 0.5913, 0.5288, 0.4664, 0.4476;
- Cl to At, affinities: 0.1463, 0.1381, 0.1306, 0.1317.

| Series | $b_5$ before | $b_6$ before | $b_5$ after | $b_6$ after |
|---|---:|---:|---:|---:|
| Noble-gas ionisation | −0.0018 | +0.0200 | +0.0001 | +0.0436 |
| Halogen affinity | −0.0010 | −0.0095 | +0.0007 | +0.0086 |

From Ar to Xe the averaged ionisation energies are nearly linear. At Rn, however, $a=+0.0200$ and $s=+0.0236$ have the same sign. The roughness rises from 0.54 to 1.19 eV, so the proposal fails for this series.

For the affinities, $a=-0.0095$ and $s=+0.0181$. The signs differ and $|s|$ lies just below $2|a|=0.0189$. The roughness falls from 0.257 to 0.235 eV, while the bend at At changes sign.

This second verdict is fragile. The two roughnesses differ by only 0.0008 hartree. For comparison, replacing the half-electron value for Ar by a difference of two self-consistent total energies changes $I_{3/2}$ from 0.5888 to 0.5913. A change of that size in one member could reverse the affinity verdict, and a better rule does: integrating the orbital energy over the whole removal (two-point Gauss rule in the occupation) makes the roughness rise from 0.237 to 0.256 eV. These computed data therefore do not settle whether averaging smooths the affinities. The measured affinities, 3.61, 3.36, 3.06 and 2.42 eV, start from a larger bend of −0.34 eV at At. With the measured splittings of Cl, Br and I and an assumed At splitting between 2.7 and 3.1 eV, averaging lowers their roughness to between 0.09 and 0.22 eV. The increase of 0.024 hartree in the noble-gas roughness is about ten times larger than the change of 0.0025 hartree found for Ar, so the noble-gas verdict is not fragile in this way.

## (c) Ionisation of a halogen

**For $np^5\to np^4$, find the spin-orbit part of the lowest ionisation energy. Use the same $\zeta$ in atom and ion, and examine weak and strong coupling.**

Here the final configuration has several terms. Let $F^2$ be the quadrupole Slater integral of the $p$ shell and $f=F^2/25$. Apart from a common monopole energy, the Coulomb and exchange integrals of real $p$ orbitals follow from

$$P_2(\mathbf n\cdot\mathbf n')=\tfrac32(\mathbf n\cdot\mathbf n')^2-\tfrac12 .$$

The density of $p_x$ has mean squares $\langle n_x^2\rangle=3/5$ and $\langle n_y^2\rangle=\langle n_z^2\rangle=1/5$. Hence

$$J_{xx}=\left[\tfrac32\cdot\tfrac{11}{25}-\tfrac12\right]F^2=4f,\qquad
J_{xy}=\left[\tfrac32\cdot\tfrac7{25}-\tfrac12\right]F^2=-2f .$$

The product $p_xp_y$ has second moments $1/5$ in its $xy$ and $yx$ components, so $K_{xy}=\tfrac32\cdot\tfrac2{25}F^2=3f$.

For two electrons, the terms are therefore

$$\begin{aligned}
{}^3P&:\ J_{xy}-K_{xy}=-5f,\\
{}^1D&:\ J_{xy}+K_{xy}=+f,\\
{}^1S&:\ J_{xx}+2K_{xy}=10f .
\end{aligned}$$

Their weights are 9, 5 and 1, and their mean is $(-45+5+10)f/15=-2f$. Relative to this mean the terms lie at $-3f$, $+3f$ and $+12f$. Two holes have the same relative energies, because exchanging electrons for holes in a rotationally invariant shell adds a constant to the Coulomb energy of $p^4$.

The lowest level of $p^4$ has $J=2$ at the coupling strengths used here, so take $M_J=2$. There are two determinants, written with $m_l$ and spin:

$$|A\rangle=|1\!\uparrow,1\!\downarrow,0\!\uparrow,-1\!\uparrow\rangle,\qquad
|B\rangle=|1\!\uparrow,1\!\downarrow,0\!\uparrow,0\!\downarrow\rangle .$$

They are the stretched states of ${}^3P_2$ and ${}^1D_2$. The diagonal sums $\zeta\sum m_lm_s$ are $-\zeta/2$ and zero. The determinants differ by $-1\!\uparrow\leftrightarrow0\!\downarrow$, for which $\tfrac12\zeta l_+s_-$ gives $\zeta/\sqrt2$. A sign from orbital ordering does not affect the eigenvalues. Thus

$$H_{J=2}=\begin{pmatrix}-3f-\zeta/2&\zeta/\sqrt2\\ \zeta/\sqrt2&3f\end{pmatrix}.$$

Half the trace is $-\zeta/4$, and half the diagonal difference is $3f+\zeta/4$. The lower eigenvalue is

$$E_4=-\frac\zeta4-\sqrt{\left(3f+\frac\zeta4\right)^2+\frac{\zeta^2}{2}} .$$

The initial atom lies at $-\zeta/2$. Without spin-orbit coupling the ion lies at $-3f$ and the atom at zero. The spin-orbit part of the ionisation energy is therefore

$$\delta=\left(E_4+\frac\zeta2\right)-(-3f)=E_4+\frac\zeta2+3f .$$

For $\zeta\ll f$, expanding the root gives $E_4\simeq-3f-\zeta/2-\zeta^2/(12f)$, hence $\delta\simeq-\zeta^2/(12f)$: with the same $\zeta$ in both, the first-order shifts of atom and ion cancel. If the ion had a different constant $\zeta'$, a shift $-(\zeta'-\zeta)/2$ would remain. For Cl, with the values of part (d), a difference of about 5% would make this shift as large as the second-order term. The $p$ shell contracts on ionisation, and in the same model $\zeta'$ exceeds $\zeta$ by 13 to 15% for all four halogens. For Cl this first-order remainder is then larger than the second-order term. For $\zeta\gg f$, the root tends to $3\zeta/4+f$, so $E_4\simeq-\zeta-f$ and $\delta\simeq-\zeta/2+2f$.

With measured levels, averaging the three ${}^3P$ levels is insufficient once ${}^3P_2$ mixes with ${}^1D_2$. The $J=1$ level is unmixed. Since ${}^3P$ has the coupling $-(\zeta/2)\mathbf L\cdot\mathbf S$ and $\mathbf L\cdot\mathbf S=-1$ for $J=1$, it lies at $-3f+\zeta/2$. The two $J=2$ levels sum to $-\zeta/2$. Measured from the barycentre of all 15 states, the uncoupled ${}^3P$ energy is thus

$$-3f=E(J=1)+E_{\rm lower}(J=2)+E_{\rm upper}(J=2).$$

This rule needs the single-configuration ratio $({}^1S-{}^1D)/({}^1D-{}^3P)=3/2$. For free term energies it misses the ${}^3P$ energy by $[3({}^1D-{}^3P)-2({}^1S-{}^1D)]/15$. In Cl⁺ the ratio is about 1.44 and the error about 95 cm⁻¹, larger than the error of about 15 cm⁻¹ made by averaging the three ${}^3P$ levels. For measured levels it is safer to fit the three term energies and $\zeta$ to the five levels.

## (d) Apply the halogen correction

**Use the following model values to remove $\delta$ and judge the trend.**

| Atom | Lowest ionisation energy | $\zeta$ | $F^2$ |
|---|---:|---:|---:|
| Cl | 0.4803 | 0.0033 | 0.254 |
| Br | 0.4360 | 0.0134 | 0.230 |
| I | 0.3852 | 0.0270 | 0.201 |
| At | 0.3491 | 0.0789 | 0.190 |

The barycentre energy, $\zeta$ and $F^2$ were computed with 4.5 $p$ electrons distributed statistically over the two $j$ values. The level energies of part (c) were then added. These data therefore contain $\delta$ by construction; they examine its effect on the trend, not the accuracy of its formula. With separate constants for atom (5 $p$ electrons) and ion (4 $p$ electrons), $\delta$ would be about −0.0003, −0.0025, −0.008 and −0.035 from Cl to At, and the last bend before correction about +0.011; the verdict below is unchanged.

For At, $f=0.190/25=0.0076$, and

$$E_4=-0.0197-\sqrt{(0.0228+0.0197)^2+0.0789^2/2}=-0.0898 .$$

Hence $\delta=-0.0898+0.0394+0.0228=-0.0276$, and the corrected energy is $0.3491+0.0276=0.3767$. The corrected series is 0.4804, 0.4374, 0.3906, 0.3767.

The bends change from $(-0.0065,+0.0147)$ to $(-0.0038,+0.0328)$. The roughness rises from 0.40 to 0.89 eV. The proposal fails here too, because the correction is small down to I and large at At, where it reinforces an existing positive bend.

## (e) What remains after averaging?

**Separate the final bend $b_6$ of the averaged $np^6$ series using these additional calculations.**

A spin-free calculation drops the spin-dependent term from the Dirac equation; a nonrelativistic one also drops the remaining relativistic terms.

| Series | averaged $b_6$ | spin-free $b_6$ | nonrelativistic $b_6$ |
|---|---:|---:|---:|
| Noble-gas ionisation | +0.0436 | +0.0369 | +0.0356 |
| Halogen affinity | +0.0086 | +0.0017 | +0.0032 |

Successive differences give

$$\begin{aligned}
\text{noble gases: }&0.0436=0.0356+0.0013+0.0067,\\
\text{affinities: }&0.0086=0.0032-0.0015+0.0069 .
\end{aligned}$$

The terms on the right are nonrelativistic, spin-free relativistic, and spin-orbit beyond first order. The last includes the self-consistent response of the orbitals. Its separation from the spin-free term depends on the form of the relativistic equation from which the spin-dependent term is dropped.

Its leading order can be seen in Rn by holding the spin-free potential fixed and multiplying the spin-orbit operator by 0.10 and then 0.05. The splitting falls by a factor 2.01, the shift of the weighted mean by 4.02. The splitting is thus nearly linear and the mean shift nearly quadratic.

For the noble gases most of the bend is already nonrelativistic. If the $4f^{14}$ shell and 14 nuclear charges are removed together from nonrelativistic Rn, its ionisation energy falls from 0.4380 to 0.4116 and $b_6$ falls from 0.0356 to 0.0092. In this model, the imperfect screening of the added nuclear charge by the $4f$ shell supplies most of the bend.

For the affinities, the largest part of the averaged bend is spin-orbit coupling that averaging has not removed. The averaged affinity rises slightly from I to At, 0.1306 to 0.1317, whereas the spin-free value falls from 0.1295 to 0.1229. The last bend is +0.0017 in the spin-free series, against −0.0095 before averaging and +0.0086 after it, so the spin-free affinity trend is much smoother than either of the other two. Averaging removes the first-order shift; it does not turn a heavy atom into its spin-free counterpart.
